# Biaxial strain in a (001) silicon film from its Raman shift

## Problem

A 15 nm silicon film lies on a buried oxide, with its surface normal along the cubic axis \(z=[001]\). Near-ultraviolet light is sent in and collected along the normal. The optical phonon line of the film lies 6 cm⁻¹ below the line of unstrained silicon at \(\omega_0=520\) cm⁻¹. The film is taken as uniform and undoped, with equal strains \(e_{11}=e_{22}=e\) along the in-plane cubic axes and no shear. Its top surface is free of stress. Tensile strain is positive, and \(e_{ij}\) denotes the strain tensor, so that \(e_{12}\) is half the engineering shear.

The rough elastic constants are \(C_{11}=166\), \(C_{12}=64\) and \(C_{44}=80\) GPa. The phonon deformation potentials \(p,q,r\), divided by \(\omega_0^2\), are called \(K_{11},K_{12},K_{44}\). Two published sets are to be compared:

- set A: \(-1.85,\,-2.31,\,-0.71\);
- set B: \(-1.43,\,-1.89,\,-0.59\).

(a) Find the form of the phonon matrix to first order in strain.

(b) Find the out-of-plane strain and the phonon frequencies of the film.

(c) Show which phonon is seen in this geometry.

(d) Infer \(e\) and the in-plane stress.

(e) Decide whether the shift proves that the strain is biaxial.

(f) Estimate the main errors.

## Solution

### (a) The phonon matrix

Silicon has two atoms per primitive cell. In the long-wavelength optical phonon the two sublattices move rigidly against each other. Let \(\mathbf u\) be their relative displacement, measured from equilibrium in the strained crystal, and let \(\mu\) be the reduced mass of the two atoms. For small motion the energy per cell is

\[
E=\tfrac12\mu\,\dot{\mathbf u}^2+\tfrac12\sum_{ij}\Phi_{ij}u_iu_j ,
\]

and the equation of motion gives \(\sum_j\Phi_{ij}u_j=\mu\omega^2u_i\). Without strain, cubic symmetry makes the three directions equivalent, so \(\Phi_{ij}=\mu\omega_0^2\delta_{ij}\). Silicon is nonpolar, so no long-range electric field splits this triplet.

The relative change of the force constants is

\[
M_{ij}=\frac{\Phi_{ij}}{\mu\omega_0^2}-\delta_{ij}.
\]

Its eigenvalues are \((\omega^2-\omega_0^2)/\omega_0^2\). To first order in strain,

\[
M_{ij}=\sum_{kl}T_{ijkl}\,e_{kl}.
\]

Symmetry now limits \(T\). A half-turn about \(z\) reverses \(x\) and \(y\), so in a nonzero component the indices \(x\) and \(y\) together must occur an even number of times. The half-turn about \(x\) requires the same of \(y\) and \(z\). The numbers of \(x\), \(y\) and \(z\) indices therefore have the same parity. They add up to four, which three odd numbers cannot do, so each number is even. The surviving types are \(T_{iiii}\), \(T_{iijj}\) and \(T_{ijij}\), together with the components obtained by exchanging indices within a symmetric pair.

The threefold rotation about \([111]\) permutes the axes cyclically, and the mirror that exchanges \(x\) and \(y\) makes \(T_{xxyy}=T_{yyxx}\). One constant is left for each type:

\[
M_{11}=K_{11}e_{11}+K_{12}(e_{22}+e_{33}),\qquad M_{12}=2K_{44}e_{12},
\]

and cyclic permutations. The factor 2 arises because \(e_{12}\) and \(e_{21}\) contribute equally. A shear also displaces the sublattices against each other at equilibrium, and \(K_{44}\) includes the effect of that displacement. In the film of this problem it vanishes: the half-turn about \(z\), which the strained film retains, forbids a displacement along \(x\) or \(y\), and the half-turn about \(x\) forbids one along \(z\).

This form was tested on a crystal with the Stillinger-Weber potential, whose force constants were obtained from energy differences. The three constants were found from one stretch and one shear. The matrix was then predicted for a strain proportional to

\[
\begin{pmatrix}0.7&0.3&-0.5\\0.3&-0.4&0.6\\-0.5&0.6&0.2\end{pmatrix}.
\]

The largest deviation of any element of the slope matrix from the direct result was \(1.6\times10^{-6}\). The potential gives \(K_{11}=-1.85\), \(K_{12}=-1.47\) and \(K_{44}=+0.20\). The last two differ clearly from the published values, so this model tests the form of the law and does not supply silicon's constants.

### (b) Elastic response and frequencies

The stresses \(\sigma_{3j}\) vanish at the top surface. In a laterally uniform film, force balance reads \(\partial\sigma_{3j}/\partial z=0\), so they vanish through the whole thickness. Hooke's law for the normal component gives

\[
0=\sigma_{33}=C_{11}e_{33}+C_{12}(e_{11}+e_{22})=C_{11}e_{33}+2C_{12}e,
\]

\[
e_{33}=-\frac{2C_{12}}{C_{11}}\,e=-0.771\,e .
\]

A film stretched in its plane becomes thinner. Without shear \(M\) is diagonal, and the mode polarised along \(z\) has

\[
M_{33}=K_{11}e_{33}+2K_{12}e=K_s e,\qquad
K_s=2K_{12}-\frac{2C_{12}}{C_{11}}K_{11}.
\]

The modes along \(x\) and \(y\) remain degenerate:

\[
M_{11}=K_{11}e+K_{12}(e+e_{33})=K_d e,\qquad
K_d=K_{11}+K_{12}\left(1-\frac{2C_{12}}{C_{11}}\right).
\]

The strain thus splits the triplet into a singlet and a doublet, with

\[
\omega_s^2=\omega_0^2(1+K_se),\qquad \omega_d^2=\omega_0^2(1+K_de).
\]

For set A,

\[
K_s=2(-2.31)-0.7711(-1.85)=-4.62+1.43=-3.19 ,
\]

and \(K_d=-2.38\). For set B, \(K_s=-2.68\).

The two terms of \(K_s\) have opposite signs. In-plane tension lowers the frequency, while the accompanying contraction along \(z\) raises it and cancels almost a third of the first effect.

Two limits show how much depends on the elastic response. If \(C_{12}\) were zero, the film would not become thinner and \(K_s\) would be \(2K_{12}\). If \(C_{12}\) approached \(C_{11}\), the volume would be conserved to first order, with \(e_{33}=-2e\), and \(K_s\) would become \(2(K_{12}-K_{11})\). For set A this is only \(-0.92\), and the line would be a poor strain gauge.

The Stillinger-Weber crystal also tests this step. Its normal strain, found from the vanishing of the normal force, is \(e_{33}/e=-1.00938\), in agreement with \(-2C_{12}/C_{11}\) from its own elastic constants. Its singlet slope is \(-1.07368\) directly and \(-1.07369\) from the formula.

### (c) Which phonon is seen

Raman scattering arises from the change of the polarisability \(\alpha_{ij}\) with \(\mathbf u\). A simple model assigns to each bond, of length \(\ell\) and direction \(\mathbf n\), the polarisability

\[
\alpha^{\rm bond}_{ij}=A(\ell)\,\delta_{ij}+B(\ell)\,n_in_j .
\]

A relative displacement changes the length by \(\delta\ell=\mathbf n\cdot\mathbf u\) and the direction by \(\delta\mathbf n=[\mathbf u-\mathbf n(\mathbf n\cdot\mathbf u)]/\ell\). With primes for derivatives with respect to \(\ell\),

\[
\delta\alpha^{\rm bond}_{ij}=A'(\mathbf n\cdot\mathbf u)\delta_{ij}
+\frac{B}{\ell}(u_in_j+n_iu_j)
+\left(B'-\frac{2B}{\ell}\right)n_in_j(\mathbf n\cdot\mathbf u).
\]

The four bonds of an atom point along \((1,1,1)\), \((1,-1,-1)\), \((-1,1,-1)\) and \((-1,-1,1)\). Their directions add up to zero, so the first two terms vanish in the sum. The third contains \(\sum n_in_jn_k\,u_k\). If two of the indices are equal, say \(i=j\), then \(n_i^2\) is the same for all four bonds and \(\sum n_k=0\) again gives zero. If all three differ, the product is positive for each bond and the sum is nonzero. Hence:

- motion along \(z\) changes \(\alpha_{xy}\);
- motion along \(x\) changes \(\alpha_{yz}\);
- motion along \(y\) changes \(\alpha_{zx}\).

Light travelling along \(z\) has its electric field in the plane, both on the way in and on the way out. It can use only \(\alpha_{xy}\), and therefore sees the singlet. The film strain does not alter this: it rescales the \(z\) components of the bonds relative to the others but leaves their lengths equal and their sign pattern unchanged.

The scattering amplitude is proportional to \(s_xi_y+s_yi_x\), where \(\mathbf i\) and \(\mathbf s\) are the incident and scattered polarisations. It is nonzero for crossed polarisations along \(x\) and \(y\), and for parallel ones along \([110]\). It vanishes for parallel ones along \(x\).

### (d) Strain and stress

Let \(D=\omega_s-\omega_0=-6\) cm⁻¹. Then

\[
K_se=\frac{(\omega_0+D)^2-\omega_0^2}{\omega_0^2}
=\left(\frac{514}{520}\right)^2-1=-0.02294 .
\]

Since \(K_s\) is negative, the strain is positive, that is, tensile:

\[
e_A=\frac{-0.02294}{-3.1935}=0.72\,\%,\qquad
e_B=\frac{-0.02294}{-2.6773}=0.86\,\% .
\]

For small shifts, expanding the square gives

\[
K_se=\frac{2D}{\omega_0}\left(1+\frac{D}{2\omega_0}\right)
\quad\Rightarrow\quad D\approx\frac{\omega_0K_s}{2}\,e .
\]

For set A the slope \(\omega_0K_s/2\) is \(-830\) cm⁻¹ per unit strain, or \(-8.3\) cm⁻¹ for one per cent. The linearised strain is 0.723 %, against 0.718 % from the squared frequencies. This difference of 0.6 % of the strain has no practical weight, because terms of second order in strain have been left out of \(M\) anyway.

If the thinning of the film were ignored by setting \(e_{33}=0\), set A would give \(e=0.50\,\%\), which is 31 % below the value just found. With the correct response, the out-of-plane strain for set A is \(e_{33}=-0.55\,\%\).

The in-plane stress follows by eliminating \(e_{33}\):

\[
\sigma=C_{11}e+C_{12}e+C_{12}e_{33}
=\left(C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}\right)e .
\]

The bracket is 181 GPa, so \(\sigma=1.30\) GPa for set A and 1.55 GPa for set B.

### (e) Does the shift prove biaxial strain?

Let the in-plane strains now be arbitrary, including a shear \(e_{12}\), while the top surface remains free. Then \(\sigma_{13}=\sigma_{23}=0\) gives \(e_{13}=e_{23}=0\), so \(M_{13}=M_{23}=0\) and the \(z\) mode remains separate from the other two. The strained film also keeps the half-turn about \(z\), which reverses a displacement in the plane but leaves \(\alpha_{xx}\), \(\alpha_{yy}\) and \(\alpha_{xy}\) unchanged. The other two modes therefore cannot change these components to first order, and the \(z\) mode is still the only one seen. The condition \(\sigma_{33}=0\) gives \(e_{33}=-(C_{12}/C_{11})(e_{11}+e_{22})\), and therefore

\[
M_{33}=\left(K_{12}-\frac{C_{12}}{C_{11}}K_{11}\right)(e_{11}+e_{22})
=K_s\,\frac{e_{11}+e_{22}}{2}.
\]

The shift measures the mean in-plane strain. Adding Hooke's law for \(\sigma_{11}\) and \(\sigma_{22}\) gives

\[
\sigma_{11}+\sigma_{22}=\left(C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}\right)(e_{11}+e_{22}),
\]

so the shift equally measures the sum of the in-plane stresses, and nothing more about them.

A uniaxial stress \(\tau\) along \([110]\) has \(\sigma_{11}=\sigma_{22}=\sigma_{12}=\tau/2\), with sum \(\tau\). For set A, \(\tau=2.60\) GPa gives the same shift of \(-6\) cm⁻¹ as a biaxial stress of 1.30 GPa. Diagonalising the full phonon matrix for both stresses confirms this. The two cases differ in the hidden modes: the uniaxial stress produces \(M_{12}=2K_{44}e_{12}\neq0\) and splits the doublet, whereas the biaxial stress does not. That the film is biaxially strained is therefore an assumption. It has to be justified by how the film was made or by further measurements, not by this one line.

### (f) Errors

The largest uncertainty found here lies in the deformation potentials. Set B gives a strain 19 % larger than set A, in the ratio of the two values of \(K_s\). The other effects are converted below with the slope of set A, and their errors are given in absolute strain.

**Heating.** A rough temperature slope of \(-0.022\) cm⁻¹/K and a laser heating of 10 K lower the film line by 0.22 cm⁻¹. If this is mistaken for strain, \(e\) comes out too large by 0.026 %. A film on oxide loses heat slowly, so the laser power should be reduced until the line stops moving.

**Calibration.** An error of 0.2 cm⁻¹ in the distance between the two lines changes \(e\) by 0.024 %.

**Oblique rays.** A wide-aperture objective admits rays whose field has a \(z\) component, and these excite the doublet. Let \(\theta\) be the ray angle inside the film. Summed over both polarisations and averaged over azimuth, the squared field components are \(a=(1+\cos^2\theta)/2\) along \(x\) and along \(y\), and \(b=\sin^2\theta\) along \(z\); the averages of mixed products vanish. The singlet intensity is then proportional to \(\langle(s_xi_y+s_yi_x)^2\rangle=2a^2\), and each doublet mode contributes \(2ab\). The ratio of doublet to singlet is

\[
\rho=\frac{4ab}{2a^2}=\frac{2b}{a}.
\]

For aperture 0.9 and a rough refractive index of 6.5, the outermost rays have \(\sin\theta=0.9/6.5\), which gives \(\rho=0.039\). The doublet lies at a shift of \(-4.46\) cm⁻¹. If it is not resolved, it moves the centre of gravity of the line by

\[
\frac{\rho}{1+\rho}\,(-4.46+6)=+0.06\ \text{cm}^{-1},
\]

and the inferred strain is too small by 0.007 %. Since all rays were given the largest angle, this estimate is on the high side for unpolarised light and for the allowed polarisations of part (c). It does not apply to parallel polarisations along \(x\), for which the singlet is nearly forbidden and the doublet can make up a large part of the weak signal that remains.

**Confinement.** The longest standing wave in a film of thickness \(d\) has wave number \(\pi/d\), which is \(a_0/2d\) in units of \(2\pi/a_0\), with lattice constant \(a_0=0.543\) nm. With a rough quadratic dispersion the line moves by \(-120\,(0.543/30)^2=-0.04\) cm⁻¹ from the zone-centre frequency, which corresponds to 0.005 % strain. This counts only the longest wave and is not an upper bound. Strongly absorbed light also excites shorter standing waves, whose shifts are larger, so the line can move several times as far. The result also depends on how the vibration ends at the film surfaces. Backscattering of near-ultraviolet light from thick silicon probes a similar wave number, so part of the shift can cancel if the reference line is measured with the same light.

**Nonlinear strain terms.** At \(e=0.72\,\%\) the Stillinger-Weber crystal deviates from its own linear law by \(-0.08\) cm⁻¹, equivalent to 0.010 % strain. Its singlet slope is only a third of that of set A, so this indicates an order of magnitude and not a correction for silicon.

**Light from below.** With a rough absorption depth of 12 nm and the light crossing the film twice, a share \(\exp(-2\times15/12)=8\,\%\) of the signal would come from the silicon beneath the oxide if reflections and interference were absent. The large index contrast between silicon and oxide makes both strong, so the real share depends on the oxide thickness and can be much smaller or somewhat larger. That silicon is taken as unstrained, so its line lies 6 cm⁻¹ away. If it is visible, it should be fitted as a separate peak and can serve as the reference; otherwise the reference must be measured on a separate piece of silicon.

### The result beside real films

Strained silicon on insulator can be made by growing silicon on a relaxed silicon-germanium template and transferring it to an oxide. With a rough misfit of 4.2 % between the pure elements and linear interpolation, the inferred strain corresponds to a germanium fraction of 0.17 for set A and 0.20 for set B. The lattice constant of the real alloy lies slightly below the linear interpolation, which raises both fractions by about 0.02. Without an independent measurement of the template's composition, this conversion does not decide between the two sets.

Patterning a film into narrow structures can break the assumption of lateral uniformity, because the edges relax. Suppose that a narrow stripe along \([100]\) keeps \(e_{11}=e\) but relaxes fully across its width. Then \(\sigma_{22}=\sigma_{33}=0\), the two transverse strains are equal, and \(C_{11}e_{22}+C_{12}(e+e_{22})=0\) gives \(e_{22}=-C_{12}e/(C_{11}+C_{12})\). The mean in-plane strain becomes

\[
\frac{e_{11}+e_{22}}{2}=\frac{C_{11}}{2(C_{11}+C_{12})}\,e=\frac{166}{460}\,e=0.36\,e .
\]

The shift falls to about \(-2.2\) cm⁻¹ although the strain along the stripe is unchanged. Reading that shift with the biaxial formula would underestimate the strain along the channel by 64 %.

**Answer.** The film is under biaxial tension, if its making justifies that assumption, with \(e\approx0.7\,\%\) from set A and \(0.9\,\%\) from set B, and a stress of 1.3 to 1.5 GPa. This range is the spread between two sets of constants and not a statistical confidence interval. The numerical output lists the values with further digits.

## Table of computed values

```
Input: w0 = 520.0 cm^-1, shift = -6.0 cm^-1
Input: C11, C12, C44 = 166, 64, 80 GPa
Input: set A K11, K12, K44 = -1.85, -2.31, -0.71
Input: set B K11, K12, K44 = -1.43, -1.89, -0.59
C12/C11 = 0.3855; e33/e = -0.7711
Set A: Ks = -3.1935, Kd = -2.3788; set B: Ks = -2.6773
Set A: singlet slope = -830.3 cm^-1 per unit strain
Set B: singlet slope = -696.1 cm^-1 per unit strain
(w^2 - w0^2)/w0^2 = -0.022944
In-plane strain, set A = 0.7185 %
In-plane strain, set A, linearised = 0.7226 %
In-plane strain, set B = 0.8570 %
Set B strain relative to A = +19.3 %
Wrong strain if e33 = 0, set A = 0.4966 %
Out-of-plane strain, set A = -0.5540 %
Biaxial modulus = 180.65 GPa
In-plane stress: A = 1.298, B = 1.548 GPa
Uniaxial [110] stress with same shift, set A = 2.596 GPa
Hidden doublet shift, set A = -4.463 cm^-1
Input: alloy misfit at full Ge content = 0.042
Equivalent Ge fraction: A = 0.171, B = 0.204
SW model: w0 = 594.8 cm^-1
SW model: K11, K12, K44 = -1.8495, -1.4703, 0.1988
SW model: general-strain matrix error = 1.6e-06
SW model: e33/e direct = -1.00938, formula = -1.00938
SW model: Ks direct = -1.07368, formula = -1.07369
SW model: Kd direct = -1.83574, formula = -1.83575
Input: heating = 10 K, slope = -0.022 cm^-1/K
Heating: shift -0.220 cm^-1, strain error 0.0265 % strain
Calibration: 0.2 cm^-1, strain error 0.0241 % strain
Input: aperture = 0.9, refractive index = 6.5
Doublet/singlet intensity, outermost rays = 0.0387
Doublet pull: +0.057 cm^-1, strain error 0.0069 % strain
Input: film = 15 nm, absorption depth = 12 nm
Input: lattice constant = 0.543 nm, dispersion coefficient = 120 cm^-1
Confinement: -0.039 cm^-1, strain error 0.0047 % strain
Signal share from below film = 8.2 %
Nonlinear strain terms (SW): -0.084 cm^-1, strain error 0.0101 % strain
```
